# The Hall coefficient of a film pierced by insulating voids: verification in Python

```python
"""
Result under test: a uniform two-dimensional conductor with local resistivity
tensor rho0*[[1,-beta],[beta,1]] is pierced by insulating voids. Its effective
tensor is rho0*(G + beta*[[0,-1],[1,0]]): G is symmetric, depends on geometry
only, and the Hall coefficient is unchanged at every magnetic field.

Symbols: beta = R*B/rho0 (Hall coefficient R, field B), |beta| = mobility*B;
G = resistivity increase caused by the voids; p = void area fraction;
leftover = sheet conductance remaining in a void / that of the full film.
The solver finds the electric potential with linear finite elements and the
full conductivity tensor; it makes no use of a stream function.
Solver units: rho0 = 1, lattice pitch = 1.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu


def build_mesh(voids, m, periodic, filled=False):
    """Mesh of unit tiles, each with one void (mean radius, 2-lobe, 3-lobe).

    m (a power of two) is the number of elements along a tile edge."""
    rows, cols = len(voids), len(voids[0])
    s, half = np.arange(m) / m - 0.5, np.full(m, 0.5)
    outer = np.concatenate([np.c_[s, -half], np.c_[half, s],
                            np.c_[-s, half], np.c_[-half, -s]])
    theta = np.arctan2(outer[:, 1], outer[:, 0])
    n_out, n_in = m // 2, (m // 2 if filled else 0)
    n_ring = n_in + n_out + 1
    index = np.arange(n_ring * 4 * m).reshape(n_ring, 4 * m)
    ahead = np.roll(index, -1, axis=1)
    a, b, c, d = index[:-1], index[1:], ahead[1:], ahead[:-1]
    tile_tri = np.concatenate([np.stack([a, b, c], -1),
                               np.stack([a, c, d], -1)]).reshape(-1, 3)
    tile_void = np.tile(np.repeat(np.arange(n_ring - 1) < n_in, 4 * m), 2)
    points, triangles = [], []
    for row in range(rows):
        for col in range(cols):
            r0, two, three = voids[row][col]
            radius = r0 * (1 + two * np.cos(2 * theta - 1)
                           + three * np.cos(3 * theta))
            rim = np.c_[radius * np.cos(theta), radius * np.sin(theta)]
            rings = [rim * (i / n_in) for i in range(n_in)]
            rings += [rim + (outer - rim) * (i / n_out)
                      for i in range(n_out + 1)]
            triangles.append(tile_tri + len(points) * index.size)
            points.append(np.array(rings).reshape(-1, 2)
                          + np.array([col + 0.5, row + 0.5]))
    in_void = np.tile(tile_void, len(points))
    points, triangles = np.concatenate(points), np.concatenate(triangles)
    # merge coincident points, and opposite cell edges if periodic
    key = np.rint(points * 2**26).astype(np.int64)
    if periodic:
        key = key % np.array([cols * 2**26, rows * 2**26], dtype=np.int64)
    _, first, node = np.unique(key[:, 0] * 2**31 + key[:, 1],
                               return_index=True, return_inverse=True)
    corner = points[triangles]
    edge = corner[:, [2, 0, 1]] - corner[:, [1, 2, 0]]
    area = 0.5 * (edge[:, 2, 1] * edge[:, 1, 0]
                  - edge[:, 2, 0] * edge[:, 1, 1])
    keep = area > 1e-12
    edge, area = edge[keep], area[keep]
    grad = np.stack([-edge[..., 1], edge[..., 0]], -1)
    grad = grad / (2 * area[:, None, None])
    return SimpleNamespace(tri=node.ravel()[triangles[keep]], area=area,
                           grad=grad, in_void=in_void[keep],
                           position=points[first], cell=rows * cols)


def conductivity(mesh, beta, leftover=0.0):
    local = np.linalg.inv(np.array([[1.0, -beta], [beta, 1.0]]))
    scale = np.where(mesh.in_void, leftover, 1.0)
    return scale[:, None, None] * local


def factorize(mesh, sigma):
    """LU factors of the finite-element matrix, potential of node 0 fixed."""
    block = (mesh.grad @ sigma @ mesh.grad.transpose(0, 2, 1)
             * mesh.area[:, None, None])
    row = np.repeat(mesh.tri, 3, axis=1).ravel()
    col = np.tile(mesh.tri, (1, 3)).ravel()
    n = len(mesh.position)
    matrix = coo_matrix((block.ravel(), (row, col)), shape=(n, n)).tocsc()
    return splu(matrix[1:, 1:].tocsc())


def effective(mesh, beta, leftover=0.0):
    """Effective resistivity tensor and current pattern per mean current."""
    sigma = conductivity(mesh, beta, leftover)
    load = mesh.grad @ (sigma * mesh.area[:, None, None])
    drive = np.zeros((len(mesh.position), 2))
    np.add.at(drive, mesh.tri, load)
    u = np.zeros_like(drive)
    u[1:] = factorize(mesh, sigma).solve(drive[1:])
    field = np.eye(2) - mesh.grad.transpose(0, 2, 1) @ u[mesh.tri]
    current = sigma @ field
    mean = np.einsum('t,tik->ik', mesh.area, current) / mesh.cell
    rho = np.linalg.inv(mean)
    return rho, current @ rho


def hall(rho):
    return 0.5 * (rho[1, 0] - rho[0, 1])


def plate_voltage(mesh, beta):
    """Bottom-minus-top voltage, unit current from left edge to right edge."""
    x, y = mesh.position.T
    source = (np.abs(x) < 1e-9) & (np.abs(y - 1.25) < 0.13)
    drain = (np.abs(x - 2) < 1e-9) & (np.abs(y - 0.75) < 0.13)
    inflow = source / source.sum() - drain / drain.sum()
    phi = np.zeros(len(x))
    phi[1:] = factorize(mesh, conductivity(mesh, beta)).solve(inflow[1:])
    bottom = np.argmin(np.hypot(x - 0.6875, y))
    top = np.argmin(np.hypot(x - 1.0, y - 2.0))
    return phi[bottom] - phi[top]


# ---- four unequal irregular voids, strong field, two mesh sizes ----
irregular = [[(0.34, 0.12, 0.05), (0.27, -0.15, 0.08)],
             [(0.30, 0.10, -0.08), (0.36, -0.08, 0.04)]]
strong = 3.0
hall_error, pattern_error = [], []
for m in (32, 64):
    mesh = build_mesh(irregular, m, periodic=True)
    rho_zero, flow_zero = effective(mesh, 0.0)
    rho_strong, flow_strong = effective(mesh, strong)
    hall_error.append(abs(hall(rho_strong) / strong - 1))
    difference = np.sum((flow_strong - flow_zero)**2, axis=(1, 2))
    total = np.sum(flow_zero**2, axis=(1, 2))
    pattern_error.append(np.sqrt(mesh.area @ difference
                                 / (mesh.area @ total)))
sym_strong = 0.5 * (rho_strong + rho_strong.T)
# tolerances: discretization errors, which must also fall on refinement
assert hall_error[1] < 5e-3 and hall_error[1] < 0.5 * hall_error[0]
assert pattern_error[1] < 0.04 and pattern_error[1] < 0.7 * pattern_error[0]
assert np.max(np.abs(sym_strong - rho_zero)) < 0.015
print("Four irregular voids, mobility*B = %.1f (units of rho0)" % strong)
print("  zero-field rho_xx, rho_yy, rho_xy: %.4f %.4f %.4f"
      % (rho_zero[0, 0], rho_zero[1, 1], rho_zero[0, 1]))
print("  symmetric part in field, same order: %.4f %.4f %.4f"
      % (sym_strong[0, 0], sym_strong[1, 1], sym_strong[0, 1]))
print("  Hall coefficient / local one: %.5f" % (hall(rho_strong) / strong))
print("  its error, coarse and fine mesh: %.1e %.1e" % tuple(hall_error))
print("  rms change of current pattern, coarse and fine: %.4f %.4f"
      % tuple(pattern_error))

# ---- finite plate, four contacts on its outer edge ----
plate_error = []
for m in (32, 64):
    mesh = build_mesh(irregular, m, periodic=False)
    offset = plate_voltage(mesh, 0.0)
    shift = plate_voltage(mesh, 1.0) - offset
    plate_error.append(abs(shift - 1.0))
assert plate_error[1] < 0.01 and plate_error[1] < 0.7 * plate_error[0]
print("Finite plate, mobility*B = 1 (voltages / (rho0*I/t))")
print("  zero-field offset voltage: %.4f" % offset)
print("  voltage added by the field: %.4f" % shift)

# ---- worked example: rough values of a transparent-electrode film ----
density = 1e26            # m^-3
mobility = 30e-4          # m^2/(V s)
thickness = 50e-9         # m
pitch, diameter = 1000e-9, 600e-9
field_B, temperature, current_I = 1.0, 300.0, 1e-4
mass_ratio, permittivity, bending = 0.3, 10.0, 0.3
charge = const.e
rho0 = 1 / (density * charge * mobility)
R_local = -1 / (density * charge)
beta = R_local * field_B / rho0
a = 0.5 * diameter / pitch
p = np.pi * a**2
circle = [[(a, 0.0, 0.0)]]
mesh_64 = build_mesh(circle, 64, periodic=True)
mesh_128 = build_mesh(circle, 128, periodic=True)
rho_64, _ = effective(mesh_64, beta)
rho_128, _ = effective(mesh_128, beta)
G_64 = 0.5 * np.trace(rho_64)
G_128 = 0.5 * np.trace(rho_128)
G = (4 * G_128 - G_64) / 3       # removes the leading mesh error
ratio_128 = hall(rho_128) / beta
assert abs(ratio_128 - 1) < 2e-3
assert abs(G_128 - G_64) < 5e-3
assert 1 / G < 1 - p
R_eff = hall(rho_128) * rho0 / field_B
n_inferred = 1 / (charge * abs(R_eff))
mu_inferred = abs(R_eff) / (G * rho0)
print("Worked example: film and voids")
print("  carrier density: %.2e cm^-3" % (density * 1e-6))
print("  mobility: %.1f cm2/Vs" % (mobility * 1e4))
print("  thickness, pitch, void diameter: %.0f %.0f %.0f nm"
      % (thickness * 1e9, pitch * 1e9, diameter * 1e9))
print("  field: %.1f T, temperature: %.0f K, current: %.2f mA"
      % (field_B, temperature, current_I * 1e3))
print("  void area fraction p: %.4f" % p)
print("  local resistivity: %.3e ohm cm" % (rho0 * 100))
print("  local Hall coefficient: %.5f cm3/C" % (R_local * 1e6))
print("  mobility*B: %.4f" % abs(beta))
print("  resistivity increase G: %.4f" % G)
print("  conductivity ratio 1/G: %.4f, upper bound 1-p: %.4f"
      % (1 / G, 1 - p))
print("  sheet resistance, solid and pierced: %.1f %.1f ohm/sq"
      % (rho0 / thickness, G * rho0 / thickness))
print("  computed Hall coefficient, pierced: %.5f cm3/C" % (R_eff * 1e6))
print("  ratio to local value: %.6f" % ratio_128)
print("  Hall voltage magnitude, solid and pierced: %.4f %.4f mV"
      % (abs(R_local) * field_B * current_I / thickness * 1e3,
         abs(R_eff) * field_B * current_I / thickness * 1e3))
print("  density inferred: %.4e cm^-3" % (n_inferred * 1e-6))
print("  area-averaged density: %.4e cm^-3" % ((1 - p) * density * 1e-6))
print("  mobility inferred: %.2f cm2/Vs" % (mu_inferred * 1e4))

# ---- the same voids at high field: longitudinal conductivity can rise ----
print("Same voids, sigma_xx pierced / solid")
for b in (1.2, 3.0):
    rho_b, _ = effective(mesh_64, b)
    ratio = np.linalg.inv(rho_b)[0, 0] * (1 + b**2)
    predicted = G * (1 + b**2) / (G**2 + b**2)
    assert abs(ratio - predicted) < 0.01
    assert (ratio > 1) == (b**2 > G)
    print("  mobility*B = %.1f: computed %.4f, formula %.4f"
          % (b, ratio, predicted))

# ---- leftover film inside the voids ----
leftover_thickness = 1e-9
mesh_full = build_mesh(circle, 64, periodic=True, filled=True)
print("Leftover film in voids, Hall coefficient / local one")
for delta in (leftover_thickness / thickness, 0.3):
    rho_leaky, _ = effective(mesh_full, beta, delta)
    G_leaky = 0.5 * np.trace(rho_leaky)
    ratio = hall(rho_leaky) / beta
    predicted = (1 + delta * G_leaky**2) / (1 + delta)
    assert abs(ratio - predicted) < 3e-3 and ratio - 1 > 0.01
    print("  delta = %.2f: G %.4f, computed %.4f, formula %.4f"
          % (delta, G_leaky, ratio, predicted))

# ---- other neglected effects, sized for the example ----
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
free_path = const.hbar * k_fermi * mobility / charge
fermi_energy = (const.hbar * k_fermi)**2 / (2 * mass_ratio * const.m_e)
depletion = np.sqrt(2 * permittivity * const.epsilon_0 * bending
                    / (charge * density))
wider = build_mesh([[(a + depletion / pitch, 0.0, 0.0)]], 64, periodic=True)
G_wider = 0.5 * np.trace(effective(wider, beta)[0])
gap = pitch - diameter
assert free_path < 0.05 * gap and thickness < 0.2 * gap
print("Neglected effects (rough inputs: mass %.1f m_e, permittivity %.0f,"
      % (mass_ratio, permittivity))
print("  surface band bending %.1f eV)" % bending)
print("  mean free path: %.2f nm, gap between voids: %.0f nm"
      % (free_path * 1e9, gap * 1e9))
print("  Fermi wavenumber * mean free path: %.2f" % (k_fermi * free_path))
print("  Fermi energy: %.3f eV, thermal energy: %.4f eV"
      % (fermi_energy / charge, const.k * temperature / charge))
print("  full-depletion width (an overestimate): %.2f nm" % (depletion * 1e9))
print("  rise of sheet Hall coefficient by top layer of that width: %.2f %%"
      % (100 * depletion / (thickness - depletion)))
print("  rise of G by void rims of that width: %.2f %%"
      % (100 * (G_wider / G_64 - 1)))
print("every check passed")
```

Output:

```
Four irregular voids, mobility*B = 3.0 (units of rho0)
  zero-field rho_xx, rho_yy, rho_xy: 1.9787 1.9969 -0.0003
  symmetric part in field, same order: 1.9794 1.9976 -0.0003
  Hall coefficient / local one: 1.00007
  its error, coarse and fine mesh: 2.8e-04 6.9e-05
  rms change of current pattern, coarse and fine: 0.0374 0.0187
Finite plate, mobility*B = 1 (voltages / (rho0*I/t))
  zero-field offset voltage: -0.2654
  voltage added by the field: 1.0004
Worked example: film and voids
  carrier density: 1.00e+20 cm^-3
  mobility: 30.0 cm2/Vs
  thickness, pitch, void diameter: 50 1000 600 nm
  field: 1.0 T, temperature: 300 K, current: 0.10 mA
  void area fraction p: 0.2827
  local resistivity: 2.081e-03 ohm cm
  local Hall coefficient: -0.06242 cm3/C
  mobility*B: 0.0030
  resistivity increase G: 1.7906
  conductivity ratio 1/G: 0.5585, upper bound 1-p: 0.7173
  sheet resistance, solid and pierced: 416.1 745.1 ohm/sq
  computed Hall coefficient, pierced: -0.06242 cm3/C
  ratio to local value: 1.000143
  Hall voltage magnitude, solid and pierced: 0.1248 0.1248 mV
  density inferred: 9.9986e+19 cm^-3
  area-averaged density: 7.1726e+19 cm^-3
  mobility inferred: 16.76 cm2/Vs
Same voids, sigma_xx pierced / solid
  mobility*B = 1.2: computed 0.9402, formula 0.9404
  mobility*B = 3.0: computed 1.4669, formula 1.4669
Leftover film in voids, Hall coefficient / local one
  delta = 0.02: G 1.7474, computed 1.0408, formula 1.0403
  delta = 0.30: G 1.3593, computed 1.1957, formula 1.1956
Neglected effects (rough inputs: mass 0.3 m_e, permittivity 10,
  surface band bending 0.3 eV)
  mean free path: 2.84 nm, gap between voids: 400 nm
  Fermi wavenumber * mean free path: 4.07
  Fermi energy: 0.262 eV, thermal energy: 0.0259 eV
  full-depletion width (an overestimate): 1.82 nm
  rise of sheet Hall coefficient by top layer of that width: 3.78 %
  rise of G by void rims of that width: 0.76 %
every check passed
```
